# Plane-wave basis-set error of the electron-gas correlation energy: a program that tests the result

```python
"""Plane-wave basis-set error in the finite-cell electron gas (Hartree atomic units).
Claims: dE(up,dn) = 8 Om n_up n_dn g(0)/(3 kc^3) ~ 1/M,
        dE(s,s)   = 16 Om n_s^2 gamma/(5 kc^5) ~ M^(-5/3),  kc^3 = 6 pi^2 M/Om.
Tests: symbolic cusps, Fourier tails and J integrals by quadrature, exact
diagonalization of two electrons, explicit second-order sums for 14 electrons."""
import numpy as np
import sympy as sp
from scipy import fft
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants

pi = np.pi
MEV = 1e3 * physical_constants["Hartree energy in eV"][0]
rs = 5.62
print(f"input rs = {rs} bohr; 1 Ha = {MEV:.2f} meV")

# 1. cusp coefficients from the Cartesian Laplacian
x, y, z, c = sp.symbols("x y z c")
t = sp.symbols("t", positive=True)
r = sp.sqrt(x**2 + y**2 + z**2)
for l in (0, 1):
    f = x**l * (1 + c * r)
    e = (-sum(sp.diff(f, v, 2) for v in (x, y, z)) + f / r) * r / x**l
    e0 = sp.simplify(e.subs({x: t, y: 2 * t, z: 2 * t})).subs(t, 0)
    cl = sp.solve(e0, c)[0]
    assert cl == sp.Rational(1, 2 * l + 2)
    print(f"cusp coefficient l={l}: {cl} 1/bohr")

# 2. Fourier tails of r*exp(-r^2) and x*r*exp(-r^2); next terms come from -r^3
q = 60.0
Is = quad(lambda s: s**2 * np.exp(-s * s), 0, 8, weight="sin", wvar=q, epsabs=1e-13, limit=400)[0]
Ic = quad(lambda s: s**3 * np.exp(-s * s), 0, 8, weight="cos", wvar=q, epsabs=1e-13, limit=400)[0]
t0 = (4 * pi * Is / q) / (-8 * pi / q**4)
t1 = -4 * pi * (Is / q**2 - Ic / q) / (32 * pi / q**5)
assert abs(t0 - 1 - 12 / q**2) < 1e-4 and abs(t1 - 1 - 18 / q**2) < 1e-4
print(f"FT/leading tail at q=60 1/bohr: l=0 {t0:.5f}, l=1 {t1:.5f}")
Q0 = lambda s: np.log((1 + s) / (1 - s))
J0 = 0.5 * quad(lambda s: s * Q0(s), 0, 1)[0]
J1 = quad(lambda s: s * (1 + s * s) / 2 * Q0(s) - s * s, 0, 1)[0] / 3
assert abs(J0 - 0.5) < 1e-7 and abs(J1 - 1 / 6) < 1e-7
print(f"J0 = {J0:.6f}, J1 = {J1:.6f}")


def lattice(R):
    a = np.arange(-R, R + 1)
    p = np.stack(np.meshgrid(a, a, a, indexing="ij"), -1).reshape(-1, 3)
    return p[(p**2).sum(1) <= R * R]          # p[::-1] == -p


def free_exponent(M, E):
    ratio = (E[0] - E[2]) / (E[1] - E[2])
    return brentq(lambda n: (M[0]**-n - M[2]**-n) / (M[1]**-n - M[2]**-n) - ratio, 0.3, 3)


# 3. two electrons, K = 0, exact in the basis
Om = 2 * 4 * pi / 3 * rs**3
k0 = 2 * pi / Om**(1 / 3)
print(f"2e cell: Omega = {Om:.2f} bohr^3, 2pi/L = {k0:.5f} 1/bohr")


def hamiltonian(R):
    p = lattice(R)
    n = fft.next_fast_len(4 * R + 1, real=True)   # no aliasing of G-G'
    m = np.rint(np.fft.fftfreq(n) * n)
    m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    m2[0, 0, 0] = np.inf
    vf = fft.rfftn(4 * pi / (Om * k0**2 * m2))
    idx = tuple((p % n).T)
    D = k0**2 * (p**2).sum(1)

    def H(vec):
        g = np.zeros((n, n, n))
        g[idx] = vec
        return D * vec + fft.irfftn(fft.rfftn(g) * vf, s=(n, n, n))[idx]
    return p, D, H


def lowest(p, D, H, parity):
    """Davidson iteration in the even (+1) or odd (-1) sector."""
    start = (p == ([0, 0, 0] if parity > 0 else [1, 0, 0])).all(1).astype(float)
    start = start + parity * start[::-1]
    start /= np.linalg.norm(start)
    V, HV = start[None, :], H(start)[None, :]
    for _ in range(60):
        S = V @ HV.T
        w, U = np.linalg.eigh((S + S.T) / 2)
        vec = U[:, 0] @ V
        res = U[:, 0] @ HV - w[0] * vec
        if np.linalg.norm(res) < 1e-9:
            return w[0], vec * np.sign(vec @ start)
        new = res / (D + k0**2)
        new = new + parity * new[::-1]
        for _ in range(2):
            new /= np.linalg.norm(new)
            new -= (V @ new) @ V
        new /= np.linalg.norm(new)
        V, HV = np.vstack([V, new]), np.vstack([HV, H(new)])
    raise RuntimeError("no convergence")


p, D, H = hamiltonian(3)                       # dense check of the solver
d2 = ((p[:, None] - p[None])**2).sum(-1).astype(float)
np.fill_diagonal(d2, np.inf)
Hd = np.diag(D) + 4 * pi / (Om * k0**2 * d2)
odd = (np.eye(len(p)) - np.eye(len(p))[::-1]) / 2
Ho = odd @ Hd @ odd + 100 * (np.eye(len(p)) - odd)
assert abs(lowest(p, D, H, 1)[0] - np.linalg.eigvalsh(Hd)[0]) < 1e-11
assert abs(lowest(p, D, H, -1)[0] - np.linalg.eigvalsh(Ho)[0]) < 1e-11

Rs = [8, 10, 12, 14, 17, 20]
hams = [hamiltonian(R) for R in Rs]
Ms = np.array([len(h[0]) for h in hams], float)
kc = (6 * pi**2 * Ms / Om)**(1 / 3)
print("M  =", " ".join(f"{int(m)}" for m in Ms))
print("kc =", " ".join(f"{k:.4f}" for k in kc), "1/bohr")
cases = [("singlet", 1, 8 / 3, 3, 3 / (2 * pi), 2 / pi, 0.02),
         ("triplet", -1, 32 / 15, 5, 5 / (6 * pi), 4 / (3 * pi), 0.03)]
for name, par, A, n, beta, slope, tol in cases:
    sol = [lowest(*h, par) for h in hams]
    E = np.array([s[0] for s in sol])
    mom = np.array([s[1].sum() if par > 0 else k0 * (s[1] @ h[0][:, 0]) for s, h in zip(sol, hams)])
    co = np.polyfit(1 / kc, mom, 2)            # free extrapolation of the on-top amplitude
    m_inf = co[2]
    assert abs(co[1] / m_inf / slope - 1) < 0.10   # neglected cubic term biases the slope
    print(f"{name}: E(M max) = {E[-1]:.9f} Ha; amplitude slope {co[1]/m_inf:.3f} vs {slope:.3f} 1/bohr")
    if par > 0:
        print(f"singlet: S = {m_inf:.4f}, g(0) = S^2 = {m_inf**2:.4f}")
    else:
        print(f"triplet: W = {m_inf:.4f} 1/bohr (free {2**.5*k0:.4f}), gamma = W^2/6 = {m_inf**2/6:.5f} 1/bohr^2")
    p, D, H = hams[-1]
    vec = sol[-1][1]
    if par < 0:
        assert abs(vec @ p[:, 1]) + abs(vec @ p[:, 2]) < 1e-6
    sh = (D > 90 * k0**2) & (D < 110 * k0**2)
    tail = (-4 * pi * m_inf / (Om * D[sh]**2) if par > 0
            else -8 * pi * m_inf * k0 * p[sh, 0] / (Om * D[sh]**3))
    rt = vec[sh] @ tail / (tail @ tail)
    assert abs(rt - 1) < 0.04                  # O(q^-2) terms and finite basis
    print(f"{name}: coefficient/cusp tail near |n|=10: {rt:.4f}")
    delta = vec * ((p**2).sum(1) > 100)        # step 4: largest basis truncated to R=10
    dT = delta @ (D * delta)
    dH = delta @ H(delta)
    bound = (dH - E[-1] * delta @ delta) / (1 - delta @ delta)
    true = E[1] - E[-1]
    assert true <= bound and bound / true - 1 < 0.03
    print(f"{name}: <dTd>={dT:.4e} <dVd>={dH-dT:.4e} bound={bound:.4e} true={true:.4e} Ha")
    lead = A * m_inf**2 / (Om * kc**n)
    full = lead * (1 + beta / kc)
    for i in (1, 2, 3):
        dE = E[i] - E[-1]
        r_lead, r_full = dE / (lead[i] - lead[-1]), dE / (full[i] - full[-1])
        assert abs(r_full - 1) < tol           # relative kc^-2 terms
        assert par < 0 or abs(r_full - 1) < abs(r_lead - 1)
        print(f" M={int(Ms[i])}: E-E(Mmax)={dE:.4e} Ha, /leading {r_lead:.4f}, /corrected {r_full:.4f}")
    ex = free_exponent(Ms[[1, 3, 5]], E[[1, 3, 5]])
    assert abs(ex - n / 3) < 0.06              # 1/kc correction shifts the local exponent
    print(f"{name}: fitted exponent {ex:.3f} vs {n/3:.3f}; leading dE(M={int(Ms[1])}) = {lead[1]:.4e} Ha")

# 4. 14 electrons, second order, kinetic denominators (lattice units, prefactor 1/(4 pi^4))
N, Rb = 14, 40
Om14 = N * 4 * pi / 3 * rs**3
k14 = 2 * pi / Om14**(1 / 3)
occ = lattice(1)
pts = lattice(Rb)
n2 = (pts**2).sum(1)
Mcum = np.cumsum(np.bincount(n2, minlength=Rb * Rb + 1))
virt, a2 = pts[n2 > 1], n2[n2 > 1]
dots = [virt @ o for o in occ]
o2 = (occ**2).sum(1)
e_opp, e_par = np.zeros(Rb * Rb + 1), np.zeros(Rb * Rb + 1)
sumK, sump2, sump2K = 0.0, 0.0, 0.0
for i in range(7):
    for j in range(7):
        K = occ[i] + occ[j]
        b2 = K @ K - 2 * (dots[i] + dots[j]) + a2
        ok = (b2 > 1) & (b2 <= Rb * Rb)
        den = (a2[ok] + b2[ok] - o2[i] - o2[j]) / 2
        key = np.maximum(a2[ok], b2[ok])
        vd = 1.0 / (a2[ok] - 2 * dots[i][ok] + o2[i])
        e_opp -= np.bincount(key, vd**2 / den, Rb * Rb + 1)
        sumK += np.sqrt(K @ K)
        if i < j:
            vx = 1.0 / (a2[ok] - 2 * dots[j][ok] + o2[j])
            e_par -= np.bincount(key, (vd - vx)**2 / den, Rb * Rb + 1)   # 1/2 x two spins
            pv = (occ[i] - occ[j]) / 2
            sump2 += pv @ pv
            if K @ K > 0:
                sump2K += np.sqrt(K @ K) * (pv @ pv + (pv @ K)**2 / (K @ K))
e_opp = np.cumsum(e_opp) / (4 * pi**4)
e_par = np.cumsum(e_par) / (4 * pi**4)
gamma = 4 * sump2 * k14**2 / (3 * 49)
h = 1e-3                                       # gamma from the determinant pair density
g_def = np.mean([1 - abs(np.exp(1j * k14 * h * occ[:, a]).sum())**2 / 49 for a in range(3)]) / h**2
assert abs(g_def / gamma - 1) < 1e-5
kF = (9 * pi / 4)**(1 / 3) / rs
print(f"14e cell: Omega = {Om14:.1f} bohr^3, 2pi/L = {k14:.5f}, kF = {kF:.5f} 1/bohr")
print(f"gamma cell = {gamma:.5f}, kF^2/5 = {kF**2/5:.5f} 1/bohr^2")
b_opp, b_par = 0.75 * sumK / 49 * k14, 15 / 16 * sump2K / sump2 * k14
print(f"geometry coefficients of 1/kc: opp {b_opp:.4f}, par {b_par:.4f} 1/bohr")
A_opp = 4 * 49 / (9 * pi**2)
A_par = 2 * 16 / 5 * 49 * gamma * Om14**(2 / 3) * (6 * pi**2)**(-5 / 3)
print(f"dE_opp = {A_opp:.5f}/M Ha, dE_par(both spins) = {A_par:.5f}/M^(5/3) Ha")
kcut = lambda M: (6 * pi**2 * M / Om14)**(1 / 3)
pred_opp = lambda M: A_opp / M * (1 + b_opp / kcut(M))
pred_par = lambda M: A_par / M**(5 / 3) * (1 + b_par / kcut(M))
Mb = float(Mcum[-1])
for name, e, pred, n in (("opp", e_opp, pred_opp, 1.0), ("par", e_par, pred_par, 5 / 3)):
    for R in (20, 24, 28):
        M = float(Mcum[R * R])
        ratio = (e[R * R] - e[-1]) / (pred(M) - pred(Mb))
        assert abs(ratio - 1) < 0.015          # next term is about 3/R^2
        print(f" {name} M={int(M)}: [E-E(M={int(Mb)})]/predicted = {ratio:.4f}")
    sel = [400, 784, 1600]
    ex = free_exponent(Mcum[sel].astype(float), e[sel])
    assert abs(ex - n) < 0.05
    print(f"{name}: fitted exponent {ex:.3f} vs {n:.3f}")
inf_opp, inf_par = e_opp[-1] - pred_opp(Mb), e_par[-1] - pred_par(Mb)
print(f"E2 limit: opp {inf_opp:.6f} Ha, par {inf_par:.6f} Ha")
print("errors in meV/electron: summed | leading | corrected")
for R in (5, 10, 20):
    M = float(Mcum[R * R])
    u = MEV / N
    print(f" M={int(M)} kc={kcut(M):.3f} 1/bohr opp {u*(e_opp[R*R]-inf_opp):.4f} | "
          f"{u*A_opp/M:.4f} | {u*pred_opp(M):.4f}")
    print(f"   par {u*(e_par[R*R]-inf_par):.3e} | {u*A_par/M**(5/3):.3e} | {u*pred_par(M):.3e};"
          f" opp M^(-4/3) term {u*(pred_opp(M)-A_opp/M):.3e}")
print(f"M for 1 meV/electron (leading law): opp {A_opp*MEV/N:.0f}, par {(A_par*MEV/N)**0.6:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
input rs = 5.62 bohr; 1 Ha = 27211.39 meV
cusp coefficient l=0: 1/2 1/bohr
cusp coefficient l=1: 1/4 1/bohr
FT/leading tail at q=60 1/bohr: l=0 1.00335, l=1 1.00503
J0 = 0.500000, J1 = 0.166667
2e cell: Omega = 1487.06 bohr^3, 2pi/L = 0.55047 1/bohr
M  = 2109 4169 7153 11513 20479 33401
kc = 4.3793 5.4961 6.5797 7.7109 9.3428 10.9975 1/bohr
singlet: E(M max) = -0.013651158 Ha; amplitude slope 0.627 vs 0.637 1/bohr
singlet: S = 0.2672, g(0) = S^2 = 0.0714
singlet: coefficient/cusp tail near |n|=10: 1.0088
singlet: <dTd>=6.9056e-07 <dVd>=4.7599e-08 bound=7.3837e-07 true=7.3601e-07 Ha
 M=4169: E-E(Mmax)=7.3601e-07 Ha, /leading 1.0906, /corrected 0.9977
 M=7153: E-E(Mmax)=3.8054e-07 Ha, /leading 1.0775, /corrected 0.9972
 M=11513: E-E(Mmax)=1.9569e-07 Ha, /leading 1.0694, /corrected 0.9979
singlet: fitted exponent 1.026 vs 1.000; leading dE(M=4169) = 7.7112e-07 Ha
triplet: E(M max) = 0.289043529 Ha; amplitude slope 0.418 vs 0.424 1/bohr
triplet: W = 0.3447 1/bohr (free 0.7785), gamma = W^2/6 = 0.01980 1/bohr^2
triplet: coefficient/cusp tail near |n|=10: 1.0231
triplet: <dTd>=3.4118e-08 <dVd>=1.3721e-09 bound=3.5251e-08 true=3.5229e-08 Ha
 M=4169: E-E(Mmax)=3.5229e-08 Ha, /leading 1.0700, /corrected 1.0200
 M=7153: E-E(Mmax)=1.3456e-08 Ha, /leading 1.0546, /corrected 1.0124
 M=11513: E-E(Mmax)=5.4348e-09 Ha, /leading 1.0467, /corrected 1.0098
triplet: fitted exponent 1.692 vs 1.667; leading dE(M=4169) = 3.3983e-08 Ha
14e cell: Omega = 10409.4 bohr^3, 2pi/L = 0.28777, kF = 0.34149 1/bohr
gamma cell = 0.02366, kF^2/5 = 0.02332 1/bohr^2
geometry coefficients of 1/kc: opp 0.2552, par 0.2951 1/bohr
dE_opp = 2.20655/M Ha, dE_par(both spins) = 3.93172/M^(5/3) Ha
 opp M=33401: [E-E(M=267761)]/predicted = 1.0056
 opp M=57777: [E-E(M=267761)]/predicted = 1.0039
 opp M=91965: [E-E(M=267761)]/predicted = 1.0032
opp: fitted exponent 1.017 vs 1.000
 par M=33401: [E-E(M=267761)]/predicted = 1.0067
 par M=57777: [E-E(M=267761)]/predicted = 1.0046
 par M=91965: [E-E(M=267761)]/predicted = 1.0036
par: fitted exponent 1.685 vs 1.667
E2 limit: opp -0.515408 Ha, par -0.169701 Ha
errors in meV/electron: summed | leading | corrected
 M=515 kc=1.431 1/bohr opp 10.7215 | 8.3278 | 9.8131
   par 3.149e-01 | 2.310e-01 | 2.786e-01; opp M^(-4/3) term 1.485e+00
 M=4169 kc=2.873 1/bohr opp 1.1447 | 1.0287 | 1.1201
   par 8.043e-03 | 7.077e-03 | 7.803e-03; opp M^(-4/3) term 9.138e-02
 M=33401 kc=5.749 1/bohr opp 0.1348 | 0.1284 | 0.1341
   par 2.334e-04 | 2.206e-04 | 2.319e-04; opp M^(-4/3) term 5.700e-03
M for 1 meV/electron (leading law): opp 4289, par 214
ALL CHECKS PASSED
```
